# Cubic autocatalytic clock: where the induction time comes from

## Premises and conventions

I take a well-mixed, isothermal batch of constant volume in which one irreversible reaction runs,

$$\mathrm{A} + 2\,\mathrm{B} \longrightarrow 3\,\mathrm{B}, \qquad r = k\,a\,b^2 .$$

Here $a$ and $b$ are the concentrations of A and B, and $r$ is the rate at which the reaction as written advances per unit volume. One event removes one A and adds one B net, so no further stoichiometric factor is hidden in $k$:

$$\frac{da}{dt} = -k a b^2, \qquad \frac{db}{dt} = +k a b^2 .$$

The initial values are $a_0>0$ and $b_0>0$. I call $b_0$ the seed. It has to be positive: with $b_0=0$ the rate is zero and stays zero.

## Reduction to one variable

Adding the two rate equations gives $d(a+b)/dt=0$. The sum is therefore fixed by the start:

$$a + b = c, \qquad c = a_0 + b_0 .$$

I eliminate $a = c-b$:

$$\frac{db}{dt} = k\,(c-b)\,b^2 .$$

Next I scale with $x=b/c$ and $\tau = k c^2 t$. Since $dx/dt = (1/c)\,k\,(c-cx)\,c^2x^2 = kc^2\,x^2(1-x)$,

$$\frac{dx}{d\tau} = x^2(1-x), \qquad x(0)=x_0=\frac{b_0}{c}, \qquad 0<x_0<1 .$$

Before dividing by the right-hand side I check that it cannot vanish along the way. The right-hand side is a polynomial, so solutions are unique. The constants $x=0$ and $x=1$ are themselves solutions, and a solution that starts between them can neither touch nor cross them. Hence $0<x<1$ at all finite times, the derivative is positive, and $x$ rises monotonically. Each level of $x$ is passed at most once, which makes $\tau$ a function of $x$.

## Integration

Separating the variables,

$$\tau = \int_{x_0}^{x}\frac{du}{u^2(1-u)} .$$

For the partial fractions I try

$$\frac{1}{u^2(1-u)} = \frac{1}{u^2}+\frac{1}{u}+\frac{1}{1-u} .$$

Multiplying the right-hand side by $u^2(1-u)$ gives $(1-u)+u(1-u)+u^2 = 1$, so the decomposition holds. The three antiderivatives are $-1/u$, $\ln u$ and $-\ln(1-u)$. Inserting the limits,

$$\tau = \frac{1}{x_0}-\frac{1}{x}+\ln\frac{x(1-x_0)}{x_0(1-x)} .$$

Back in the original variables this is the integrated rate law:

$$\boxed{\,k c^2 t = \frac{c}{b_0}-\frac{c}{b}+\ln\frac{b\,(c-b_0)}{b_0\,(c-b)}\,}$$

At $b=b_0$ the right-hand side is zero, as it must be. For any level $b$ with $b_0<b<c$ it is finite, so the level is reached. As $b\to c$ the logarithm diverges, so complete conversion takes infinite time.

## The same law solved for $b(t)$

The ratio $w=a/b=(1-x)/x$ makes the law shorter. With $1/x = 1+w$ and $w_0=a_0/b_0$,

$$\tau = w_0 - w + \ln\frac{w_0}{w} .$$

Rearranged, $w+\ln w = w_0+\ln w_0-\tau$. Taking the exponential of both sides,

$$w\,e^{w} = w_0\,e^{\,w_0-\tau} .$$

The right-hand side is positive, so the principal branch $W$ of the Lambert function gives the one positive root. Since $b=c/(1+w)$,

$$b(t) = \frac{c}{1+W\!\left(\dfrac{a_0}{b_0}\,\exp\!\left[\dfrac{a_0}{b_0}-kc^2t\right]\right)} .$$

## Where the rate peaks

The scaled rate is $f(x)=x^2(1-x)$, with

$$f'(x) = 2x-3x^2 = x(2-3x) .$$

This is positive for $0<x<2/3$ and negative for $2/3<x<1$. So $f$ has its maximum on the interval at $x=2/3$, where $f=\frac49\cdot\frac13=\frac{4}{27}$. Because $db/dt = kc^3 f(x)$,

$$b_{*}=\frac{2c}{3}, \qquad r_{\max}=\frac{4}{27}\,k c^3 .$$

The trajectory passes this point after the start if $b_0<2c/3$, which is the same as $a_0>b_0/2$. With a larger seed the rate falls from the first moment and there is no induction. From here on I assume $b_0<2c/3$.

## The clock time

I define the clock time $t_*$ as the time at which the rate peaks. There $x=2/3$ and $w=1/2$, so

$$k c^2 t_* = \frac{c}{b_0}-\frac32+\ln\frac{2(c-b_0)}{b_0} = \frac{a_0}{b_0}-\frac12+\ln\frac{2a_0}{b_0} .$$

The two forms agree because $c/b_0 = 1+a_0/b_0$.

For the small-seed limit I multiply the first form by $x_0=b_0/c$:

$$k c\,b_0\,t_* = 1-\frac{3x_0}{2}+x_0\ln\frac{2(1-x_0)}{x_0} .$$

As $x_0\to0$ the second term vanishes. So does the third, because $x_0\ln x_0\to0$. Hence

$$\boxed{\,k c\,b_0\,t_*\to 1, \qquad t_*\sim\frac{1}{k c\,b_0}\quad (b_0/c\to0)\,}$$

The logarithm is still present in $t_*$, but it is subordinate to the algebraic term $c/b_0$.

### Does the choice of threshold matter?

Suppose I had read the clock at another fixed fraction $\theta$ of $c$, with $0<\theta<1$. Then

$$x_0\tau_\theta = 1-\frac{x_0}{\theta}+x_0\ln\frac{\theta(1-x_0)}{(1-\theta)x_0}\;\to\;1 .$$

The leading term is the same for every such $\theta$. The threshold enters through terms that stay finite in $\tau$ as $x_0\to0$.

The switch itself has a duration that does not depend on the seed at given $c$. From $b=c/10$ to $b=9c/10$, with $b_0<c/10$, the integrated law gives

$$k c^2\,\Delta t = 10-\frac{10}{9}+\ln 9-\ln\frac19 = \frac{80}{9}+4\ln 3 .$$

Since $kc^2t_*$ grows without bound as $x_0\to0$ while $kc^2\Delta t$ is constant, $\Delta t/t_*\to0$. This is what makes the system a clock: a long wait followed by a comparatively short switch.

### Where the waiting time is spent

Let $m>1$ be fixed and let $b$ grow from $b_0$ to $mb_0$, with $mb_0<c$. The scaled time for this is

$$\tau_m = \frac{1}{x_0}\left(1-\frac1m\right)+\ln\frac{m(1-x_0)}{1-mx_0} .$$

The logarithm tends to $\ln m$, so $x_0\tau_m\to1-1/m$. Dividing by $x_0\tau_*\to1$, I find that the first $m$-fold growth takes the fraction $1-1/m$ of the clock time in the small-seed limit. For $m=2$ this is one half: half of the induction time passes while the seed merely doubles.

### Why second order in B is decisive

To see what the exponent does, I replace the step by $\mathrm{A}+\mathrm{B}\to2\mathrm{B}$ with rate $k_2ab$. Conservation is unchanged, and with $\tau_2=k_2ct$,

$$\frac{dx}{d\tau_2}=x(1-x), \qquad \tau_2=\ln\frac{x(1-x_0)}{x_0(1-x)} .$$

This rate peaks at $x=1/2$, because its derivative is $1-2x$. The corresponding clock time obeys $k_2 c\,t=\ln(a_0/b_0)$ for $b_0<a_0$.

At fixed $a_0$, a tenfold smaller seed therefore adds $\ln 10$ to $k_2ct$. In the cubic case it multiplies $t_*$ by a factor that tends to 10 as $b_0\to0$. The difference traces back to the integrand near the seed: $1/u$ integrates to a logarithm, $1/u^2$ to a reciprocal.

## What a pH trace shows

If B is $\mathrm{H^+}$ and activity coefficients are set to one, then $\mathrm{pH}=-\log_{10}(b/c^\circ)$, where $c^\circ$ is the standard concentration. Differentiating,

$$-\frac{d\,\mathrm{pH}}{dt} = \frac{1}{\ln 10}\,\frac1b\,\frac{db}{dt} = \frac{k\,b\,(c-b)}{\ln 10} .$$

The product $b(c-b)$ peaks at $b=c/2$, not at $2c/3$. For $b_0<c/2$ the steepest point of the pH curve thus comes before the maximum of the rate, and the lead follows from the integrated law:

$$k c^2\,(t_*-t_{\mathrm{pH}}) = 2-\frac32+\ln2-\ln1 = \frac12+\ln2 .$$

The lead is independent of the seed at given $c$. Setting $w=1$ gives the time of the steepest point itself, $kc^2t_{\mathrm{pH}}=a_0/b_0-1+\ln(a_0/b_0)$.

## Illustration: an idealised bromate–sulfite pH clock

The overall reaction I use is

$$3\,\mathrm{HSO_3^-}+\mathrm{BrO_3^-}\longrightarrow3\,\mathrm{SO_4^{2-}}+\mathrm{Br^-}+3\,\mathrm{H^+} .$$

Each hydrogensulfite ion oxidised releases one proton, so A is $\mathrm{HSO_3^-}$ and B is $\mathrm{H^+}$. The model rests on these premises:

- The loss of $\mathrm{HSO_3^-}$ follows $k\,[\mathrm{HSO_3^-}][\mathrm{H^+}]^2$.
- The bromate concentration is held constant and is contained in $k$.
- Acid–base equilibria of sulfite, sulfate and water are left out, so every released proton stays free.

The batch starts with $a_0$ = 5 mol m⁻³ of hydrogensulfite at pH 5. With $c^\circ$ = 1000 mol m⁻³ the seed is $b_0$ = 0.0100 mol m⁻³, and $c$ = 5.01 mol m⁻³. For the rate coefficient I use an assumed value, $k$ = 0.2 m⁶ mol⁻² s⁻¹. The times below therefore belong to the model.

The scaling rate is $kc^2$ = 5.02 s⁻¹. The formulas above then give:

| Event | $b$ | Time / s | pH |
|---|---|---|---|
| seed doubled | $2b_0$ | 50.039 | 4.70 |
| steepest pH curve | $c/2$ | 100.64 | 2.60 |
| maximum rate | $2c/3$ | 100.88 | 2.48 |

The small-seed estimate $1/(kcb_0)$ is 99.800 s, against the full clock time of 100.88 s. The first doubling takes a fraction 0.496 of the clock time, close to the limiting value of one half. The switch from $c/10$ to $9c/10$ lasts 2.65 s, and the peak rate is 3.73 mol m⁻³ s⁻¹.

With the same hydrogensulfite and the same $k$ but a starting pH of 4, the seed is ten times larger and the clock time drops to 10.4 s. The ratio of the two clock times is 9.70, compared with the factor 10 of the small-seed limit.